# Quadrupole and Dipole Strengths at the Iron K Edge: a numerical check

```python
"""Quadrupole/dipole strength at the iron K edge.

Result under test: rho = k^2 Q^2 / (20 D^2), for complete empty d and p shells.
k = photon wave number, Q = integral u_3d r^2 u_1s dr,
D = integral u_p r u_1s dr, u = r times the radial orbital.
Hartree atomic units are used unless a printed label says otherwise.
The atom is nonrelativistic, spherical and spin-unpolarized LDA.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad, solve_ivp
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh
from scipy.special import (eval_genlaguerre, eval_legendre, roots_jacobi,
                           spherical_jn, spherical_yn)
from pyscf import dft, gto
from pyscf.dft import libxc

alpha = constants.fine_structure
hartree_ev = constants.physical_constants["Hartree energy in eV"][0]

# Spectral radial grid; u vanishes at the origin and at the box wall.
order, map_length, box_radius = 170, 3.0, 40.0
x = np.concatenate(([-1.0], roots_jacobi(order - 1, 1, 1)[0], [1.0]))
legendre = eval_legendre(order, x)
weight = 2 / (order * (order + 1) * legendre**2)
difference = x[:, None] - x[None, :] + np.eye(order + 1)
derivative = legendre[:, None] / legendre[None, :] / difference
np.fill_diagonal(derivative, 0.0)
derivative[0, 0] = -order * (order + 1) / 4
derivative[-1, -1] = order * (order + 1) / 4
beta_map = 2 * map_length / box_radius
r_full = map_length * (1 + x) / (1 - x + beta_map)
jacobian = map_length * (2 + beta_map) / (1 - x + beta_map)**2
stiffness = derivative.T @ ((weight / jacobian)[:, None] * derivative)
r = r_full[1:-1]
measure = (weight * jacobian)[1:-1]
kinetic = 0.5 * stiffness[1:-1, 1:-1] / np.sqrt(np.outer(measure, measure))
poisson_inverse = np.linalg.inv(stiffness[1:-1, 1:-1])


def radial_states(potential, ell, count):
    matrix = kinetic + np.diag(potential + ell * (ell + 1) / (2 * r**2))
    energies, vectors = eigh(matrix, subset_by_index=[0, count - 1])
    orbitals = vectors / np.sqrt(measure)[:, None]
    near = np.argmin(abs(r - 0.01))
    return energies, orbitals * np.sign(orbitals[near])


def solve_atom(charge, occupations):
    electrons = sum(sum(shells) for shells in occupations)
    guess = -(1 + (charge - 1) / (1 + 0.8 * charge**(1/3) * r)**2) / r
    screening = guess + charge / r
    for _ in range(400):
        potential = -charge / r + screening
        density = np.zeros_like(r)
        band_energy = 0.0
        states = []
        for ell, shells in enumerate(occupations):
            energies, orbitals = radial_states(potential, ell, len(shells))
            states.append((energies, orbitals))
            density += orbitals**2 @ np.array(shells)
            band_energy += energies @ np.array(shells)
        source = measure * density / r - stiffness[1:-1, -1] * electrons
        hartree = poisson_inverse @ source / r
        exc, vxc = libxc.eval_xc("lda,vwn", density / (4*np.pi*r**2),
                                 spin=0)[:2]
        exc, vxc = np.ravel(exc), np.ravel(vxc[0])
        new = hartree + vxc
        energy = band_energy + np.sum(
            measure * density * (-screening + hartree / 2 + exc))
        if np.max(abs(r * (new - screening))) < 1e-6:
            return energy, potential, states
        screening += 0.3 * (new - screening)
    raise AssertionError("atomic self-consistency not reached")


def integral(function):
    return np.sum(measure * function)


def sphere_integral(function, radius):
    curve = CubicSpline(np.r_[0, r, box_radius], np.r_[0, function, 0])
    return float(curve.integrate(0, radius))


# Independent Gaussian-basis check of core and d eigenvalues.
_, _, zinc = solve_atom(30, [[2, 2, 2, 2], [6, 6], [10]])
molecule = gto.M(atom="Zn 0 0 0", basis="def2-tzvp", verbose=0)
gaussian = dft.RKS(molecule)
gaussian.xc = "lda,vwn"
gaussian.grids.level = 2
gaussian.kernel()
assert gaussian.converged
# Tolerances allow for the finite contracted Gaussian basis.
assert abs(zinc[0][0][0] / gaussian.mo_energy[0] - 1) < 1e-3
assert abs(zinc[2][0][0] - gaussian.mo_energy[9]) < 0.015

# Iron in its observed ground configuration 3d6 4s2, the 1s-to-3d core-hole
# state and the half-excited transition state.
Z = 26
energy_ground, v_ground, ground = solve_atom(Z, [[2, 2, 2, 2], [6, 6], [6]])
energy_hole, v_hole, hole = solve_atom(Z, [[1, 2, 2, 2], [6, 6], [7]])
_, _, half = solve_atom(Z, [[1.5, 2, 2, 2], [6, 6], [6.5]])
omega = energy_hole - energy_ground
omega_half = half[2][0][0] - half[0][0][0]
assert abs(omega - omega_half) < 0.5  # omitted third-order relaxation
k = alpha * omega
u1s = ground[0][1][:, 0]
u3d = hole[2][1][:, 0]
r1s = integral(r * u1s**2)
Q = integral(r**2 * u1s * u3d)
p_energy, p_wave = radial_states(v_hole, 1, 28)
u4p = p_wave[:, 2]
D4p = integral(r * u1s * u4p)
rho_atomic = k**2 * Q**2 / (20 * D4p**2)

u3d_ground = ground[2][1][:, 0]
p_energy_ground, p_wave_ground = radial_states(v_ground, 1, 3)
Q_ground = integral(r**2 * u1s * u3d_ground)
D_ground = integral(r * u1s * p_wave_ground[:, 2])
rho_ground = k**2 * Q_ground**2 / (20 * D_ground**2)

# Continuum p wave: box normalization converted to energy normalization.
index = int(np.argmin(abs(p_energy - 0.5)))
continuum_energy = p_energy[index]
up = p_wave[:, index]
D_box = integral(r * u1s * up)
level_density = 2 / (p_energy[index + 1] - p_energy[index - 1])
D_energy_squared = D_box**2 * level_density

rv_curve = CubicSpline(np.r_[0, r], np.r_[-Z, r * v_hole])
core_curve = CubicSpline(np.r_[0, r], np.r_[0, u1s])


def outward(radius, values):
    u, slope, _ = values
    factor = 2/radius**2 + 2*rv_curve(radius)/radius - 2*continuum_energy
    return [slope, factor * u, u * radius * core_curve(radius)]


start, end = 1e-4, 30.0
initial = [start**2 - Z*start**3/2, 2*start - 1.5*Z*start**2, 0.0]
solution = solve_ivp(outward, (start, end), initial, method="DOP853",
                     rtol=1e-8, atol=1e-14)
assert solution.success
wave_number = np.sqrt(2 * continuum_energy)
argument = wave_number * end
j, y = spherical_jn(1, argument), spherical_yn(1, argument)
jp = spherical_jn(1, argument, derivative=True)
yp = spherical_yn(1, argument, derivative=True)
matching = np.array([[end*j, end*y],
                     [j + argument*jp, y + argument*yp]])
coefficients = np.linalg.solve(matching, solution.y[:2, -1])
amplitude = np.linalg.norm(coefficients) / wave_number
D_ode_squared = (solution.y[2, -1] / amplitude)**2 * 2/(np.pi*wave_number)
# Allows for the finite spacing used for the box level density.
assert abs(D_energy_squared / D_ode_squared - 1) < 0.02

# Core localization, near-nucleus proportionality and two-wave expansion.
dipole_fraction = sphere_integral(r * u1s * up, 1.0) / D_box
quadrupole_fraction = sphere_integral(r**2 * u1s * u3d, 1.0) / Q
assert abs(dipole_fraction - 1) < 0.01
assert abs(quadrupole_fraction - 1) < 0.01
near = np.argmin(abs(r - 0.02))
amplitude_ratio = up[near] / u4p[near]
integral_ratio = D_box / D4p
assert abs(integral_ratio / amplitude_ratio - 1) < 0.01
shell = (r > 1.7) & (r < 2.1)
pair = p_wave[:, [index - 1, index + 1]]
pair_coefficients = np.linalg.lstsq(pair[shell], up[shell], rcond=None)[0]
D_pair = pair_coefficients @ np.array(
    [integral(r * u1s * pair[:, column]) for column in range(2)])
# Two partial waves leave a small second-order energy error.
assert abs(D_pair / D_box - 1) < 0.02

# Partial waves normalized inside one common sphere.
sphere_radius = 2.7
d_weight = sphere_integral(u3d**2, sphere_radius)
p4_weight = sphere_integral(u4p**2, sphere_radius)
p_weight = sphere_integral(up**2, sphere_radius)
Q_sphere = Q / np.sqrt(d_weight)
D_sphere = D_box / np.sqrt(p_weight)
rho_sphere = k**2 * Q_sphere**2 / (20 * D_sphere**2)
matching_p_weight = 3 * k**2 * Q_sphere**2 / (100 * D_sphere**2)


def plane_wave_check(charge):
    """Compare full plane-wave matrix elements with the multipole ratio."""
    nodes, weights = np.polynomial.legendre.leggauss(300)
    radius = 60 / charge * (nodes + 1)
    radial_weight = 60 / charge * weights
    mu, mu_weight = np.polynomial.legendre.leggauss(40)

    def orbital(n, ell):
        scaled = 2 * charge * radius / n
        value = (scaled**ell * np.exp(-scaled/2)
                 * eval_genlaguerre(n-ell-1, 2*ell+1, scaled))
        return value / np.sqrt(np.sum(radial_weight*radius**2*value**2))

    core, d_state, p_state = orbital(1, 0), orbital(3, 2), orbital(4, 1)
    strengths = []
    for n, final, prefactor, power in (
            (3, d_state, np.sqrt(15)/4, 1), (4, p_state, np.sqrt(3)/4, 0)):
        frequency = charge**2 / 2 * (1 - 1/n**2)
        phase = np.exp(1j * alpha * frequency * np.outer(radius, mu))
        angular = prefactor * phase @ (mu_weight*(1-mu**2)*mu**power)
        element = charge*np.sum(radial_weight*radius**2*core*final*angular)
        strengths.append(abs(element / frequency)**2)
    q_test = np.sum(radial_weight * radius**4 * core * d_state)
    d_test = np.sum(radial_weight * radius**3 * core * p_state)
    k_test = alpha * charge**2 / 2 * (1 - 1/9)
    formula = k_test**2 * q_test**2 / (20 * d_test**2)
    return strengths[0] / strengths[1] / formula


hydrogen_check = plane_wave_check(1)
retardation_check = plane_wave_check(26)
assert abs(hydrogen_check - 1) < 1e-4

# Orientation averages for one real d orbital and one real p orbital.
rng = np.random.default_rng(12)
a, b = rng.normal(size=(2, 40000, 3))
khat = a / np.linalg.norm(a, axis=1)[:, None]
epsilon = np.cross(a, b)
epsilon /= np.linalg.norm(epsilon, axis=1)[:, None]
mu, wm = np.polynomial.legendre.leggauss(8)
phi = 2*np.pi*np.arange(16)/16
mm, pp = np.meshgrid(mu, phi, indexing="ij")
ss = np.sqrt(1 - mm**2)
directions = np.stack([ss*np.cos(pp), ss*np.sin(pp), mm], axis=-1)
directions = directions.reshape(-1, 3)
angular_weight = np.repeat(wm, 16) / 32
d_angular = np.sqrt(15) * directions[:, 0] * directions[:, 2]
p_angular = np.sqrt(3) * directions[:, 2]
tensor = np.einsum("q,qi,qj->ij", angular_weight*d_angular,
                   directions, directions)
vector = (angular_weight * p_angular) @ directions
d_average = np.mean(np.einsum("ni,ij,nj->n", epsilon, tensor, khat)**2)
p_average = np.mean((epsilon @ vector)**2)
# Three percent covers the sampling error of 40000 orientations.
assert abs(d_average * 75 - 1) < 0.03
assert abs(p_average * 9 - 1) < 0.03

# Discrete pre-edge line compared with the continuum step.
holes, width_ev = 4, 1.5
width = width_ev / hartree_ev
lorentz_height = 2 / (np.pi * width)
area = quad(lambda e: lorentz_height / (1 + (2*e/width)**2),
            -np.inf, np.inf)[0]
assert abs(area - 1) < 1e-6
integrated_ratio = holes / 10 * rho_atomic
peak_step = (holes/10 * k**2*Q**2/20 * lorentz_height / D_energy_squared)

print(f"Nuclear charge: {Z}")
print(f"Excitation energy: {omega:.3f} hartree = {omega*hartree_ev:.1f} eV")
print(f"Transition-state energy: {omega_half:.3f} hartree")
print(f"Photon wave number k: {k:.4f} bohr^-1")
print(f"Mean 1s radius: {r1s:.5f} bohr")
print(f"k times mean 1s radius: {k*r1s:.5f}")
print(f"(k r_1s)^2: {(k*r1s)**2:.6f}")
print(f"(k r_1s)^2 / 20: {(k*r1s)**2/20:.4e}")
print(f"Q, core-hole 3d: {Q:.5e} bohr^2")
print(f"D, core-hole atomic 4p: {D4p:.5e} bohr")
print(f"Radial factor [Q/(r_1s D)]^2, atomic 4p: {(Q/r1s/D4p)**2:.4f}")
print(f"rho, atomic 4p with core hole: {rho_atomic:.5f}")
print(f"Integrated ratio with {holes} d holes: {integrated_ratio:.5f}")
print(f"Q, ground-state 3d: {Q_ground:.5e} bohr^2")
print(f"D, ground-state 4p: {D_ground:.5e} bohr")
print(f"rho, ground-state orbitals: {rho_ground:.5f}")
print(f"3d mean radius, ground: {integral(r*u3d_ground**2):.4f} bohr")
print(f"3d mean radius, core hole: {integral(r*u3d**2):.4f} bohr")
print(f"4p energy, ground potential: {p_energy_ground[2]:.5f} hartree")
print(f"4p energy, core-hole potential: {p_energy[2]:.5f} hartree")
print(f"Continuum p energy: {continuum_energy:.5f} hartree")
print(f"D_epsilon^2, box: {D_energy_squared:.5e} bohr^2/hartree")
print(f"D_epsilon^2, outward: {D_ode_squared:.5e} bohr^2/hartree")
print(f"Sphere radius: {sphere_radius:.1f} bohr")
print(f"3d weight in sphere: {d_weight:.5f}")
print(f"Atomic 4p weight in sphere: {p4_weight:.5f}")
print(f"Continuum box-wave weight in sphere: {p_weight:.5f}")
print(f"Q, sphere-normalized: {Q_sphere:.5e} bohr^2")
print(f"D, sphere-normalized continuum p: {D_sphere:.5e} bohr")
print(f"Radial factor, sphere waves: {(Q_sphere/r1s/D_sphere)**2:.4f}")
print(f"rho, sphere-normalized waves: {rho_sphere:.5e}")
print(f"In-sphere p/d weight ratio matching quadrupole: {100*matching_p_weight:.4f} percent")
print(f"Dipole integral inside 1 bohr: {100*dipole_fraction:.4f} percent")
print(f"Quadrupole inside 1 bohr: {100*quadrupole_fraction:.4f} percent")
print(f"Continuum/4p amplitude ratio near 0.02 bohr: {amplitude_ratio:.5f}")
print(f"Continuum/4p dipole-integral ratio: {integral_ratio:.5f}")
print(f"Two-partial-wave fit / direct dipole integral: {D_pair/D_box:.6f}")
print(f"Full plane wave / formula, Z=1: {hydrogen_check:.8f}")
print(f"Full plane wave / formula, Z=26: {retardation_check:.6f}")
print(f"Chosen line width: {width_ev:.1f} eV")
print(f"Lorentzian height: {lorentz_height:.4f} hartree^-1")
print(f"Pre-edge height / continuum step: {100*peak_step:.4f} percent")
print("PASS")
```

Printed output:

```
Nuclear charge: 26
Excitation energy: 259.210 hartree = 7053.5 eV
Transition-state energy: 259.225 hartree
Photon wave number k: 1.8915 bohr^-1
Mean 1s radius: 0.05924 bohr
k times mean 1s radius: 0.11206
(k r_1s)^2: 0.012558
(k r_1s)^2 / 20: 6.2791e-04
Q, core-hole 3d: 9.12371e-04 bohr^2
D, core-hole atomic 4p: 2.28665e-03 bohr
Radial factor [Q/(r_1s D)]^2, atomic 4p: 45.3574
rho, atomic 4p with core hole: 0.02848
Integrated ratio with 4 d holes: 0.01139
Q, ground-state 3d: 7.99800e-04 bohr^2
D, ground-state 4p: 2.33295e-03 bohr
rho, ground-state orbitals: 0.02103
3d mean radius, ground: 1.1320 bohr
3d mean radius, core hole: 1.0553 bohr
4p energy, ground potential: -0.05353 hartree
4p energy, core-hole potential: -0.05394 hartree
Continuum p energy: 0.51912 hartree
D_epsilon^2, box: 2.32744e-05 bohr^2/hartree
D_epsilon^2, outward: 2.32737e-05 bohr^2/hartree
Sphere radius: 2.7 bohr
3d weight in sphere: 0.97602
Atomic 4p weight in sphere: 0.20412
Continuum box-wave weight in sphere: 0.04561
Q, sphere-normalized: 9.23511e-04 bohr^2
D, sphere-normalized continuum p: 6.51627e-03 bohr
Radial factor, sphere waves: 5.7226
rho, sphere-normalized waves: 3.59328e-03
In-sphere p/d weight ratio matching quadrupole: 0.2156 percent
Dipole integral inside 1 bohr: 100.0000 percent
Quadrupole inside 1 bohr: 100.0000 percent
Continuum/4p amplitude ratio near 0.02 bohr: 0.61167
Continuum/4p dipole-integral ratio: 0.60857
Two-partial-wave fit / direct dipole integral: 1.000699
Full plane wave / formula, Z=1: 0.99997582
Full plane wave / formula, Z=26: 0.983855
Chosen line width: 1.5 eV
Lorentzian height: 11.5489 hartree^-1
Pre-edge height / continuum step: 2.9557 percent
PASS
```
